\section*{Why a metal gate returns Efros-Shklovskii hopping towards Mott hopping}

\section{The situation}

A semiconductor channel at low electron density, cooled to a few kelvin, conducts by electrons tunnelling between localised states. Without interactions the density of states at the Fermi level is finite, and in two dimensions the logarithm of the resistance grows as $T^{-1/3}$: Mott hopping. Coulomb repulsion digs a gap at the Fermi level and changes the power to $T^{-1/2}$: Efros-Shklovskii hopping. Cooling should favour the second law, since colder electrons probe energies deeper in the gap. Yet with a metal gate nearby the power can fall back towards $1/3$ on further cooling. The interaction has several parts, and they act at different distances.

The algebra uses atomic units, with temperature $T$ measured as an energy. The localised sites lie in a plane, in a uniform dielectric of permittivity $\kappa$, at distance $d$ from a parallel ideal metal. The gate charge is taken to follow each hop at once. Energies $\varepsilon$ are measured from the Fermi level, and $g(\varepsilon)$ is the density of states per area, taken as symmetric, $g(-\varepsilon)=g(\varepsilon)$.

\section{First contribution: the bare repulsion}

Let $\varepsilon_i$ be the energy of site $i$ in the field of all other charges. Taking an electron out of a filled site $i$ costs $-\varepsilon_i$. Putting it on an empty site $j$ costs $\varepsilon_j$, less the repulsion $U(r_{ij})$ from the electron that has just left $i$. In a ground state no such move can gain energy:
\begin{equation}
\varepsilon_j-\varepsilon_i-U(r_{ij})\ge 0 .
\label{stable}
\end{equation}
Write $\varepsilon_i=-\varepsilon'$ and $\varepsilon_j=\varepsilon$. The two sites must be at least $r(\varepsilon+\varepsilon')$ apart, where $r(E)$ is defined by $U(r(E))=E$.

Sites within $\varepsilon$ of the Fermi level number about $g\varepsilon$ per area. Requiring a separation of order $r(\varepsilon)$ gives the scale estimate
\begin{equation}
g\,\varepsilon\,r(\varepsilon)^2\lesssim 1 .
\label{pack}
\end{equation}
For $U=1/(\kappa r)$ we have $r(\varepsilon)=1/(\kappa\varepsilon)$, so $g\lesssim\kappa^2\varepsilon$. The density of states must vanish at the Fermi level. This is the Coulomb gap.

\section{Second contribution: the image charge}

The metal responds to an electron as if an opposite charge sat at distance $2d$ behind it. An electron at lateral distance $r$ feels both:
\begin{equation}
U(r)=\frac1\kappa\left[\frac1r-\frac1{\sqrt{r^2+4d^2}}\right].
\end{equation}
Each electron's attraction to its own image, $-1/(4\kappa d)$, is the same for all sites and moves only the common zero of energy. Near the electron, $r\ll d$, the first term dominates. Far away,
\begin{equation}
\frac1{\sqrt{r^2+4d^2}}\simeq\frac1r\left(1-\frac{2d^2}{r^2}\right)
\quad\Rightarrow\quad U(r)\simeq\frac{2d^2}{\kappa r^3}.
\label{tail}
\end{equation}
The monopole has been cancelled, and a dipole is left.

Now put $\varepsilon=U(r)$ in \eqref{pack}. It reads $g\lesssim 1/[r^2U(r)]$, so the strongest restriction comes from the distance where $r^2U$ is largest. With $x=r/2d$,
\begin{equation}
r^2U=\frac{2d}{\kappa}\left[x-\frac{x^2}{\sqrt{1+x^2}}\right].
\end{equation}
Setting the derivative to zero gives
\begin{equation}
1=\frac{x^3+2x}{(1+x^2)^{3/2}} .
\end{equation}
Squaring gives $1+3x^2+3x^4+x^6=x^6+4x^4+4x^2$, hence $x^4+x^2-1=0$ and
\begin{equation}
x^2=\frac{\sqrt5-1}{2},\qquad r^*=2dx\simeq1.57\,d .
\end{equation}
There $r^2U\simeq0.60\,d/\kappa$ and $U(r^*)\simeq0.24/(\kappa d)$. For the bare repulsion $r^2U=r/\kappa$ grows without limit, so ever more distant pairs deplete ever lower energies. With the gate, pairs beyond $r^*$ restrict $g$ less than pairs at $r^*$ do. The depletion therefore stops at a density of order $\kappa/d$. The estimate fixes this scale but not its coefficient.

\section{How much density survives}

\subsection{A closed equation}

A site at $\varepsilon>0$ is in conflict with any filled site at $-\varepsilon'$ closer than $r(\varepsilon+\varepsilon')$. If sites were placed independently, the mean number of such partners would be
\begin{equation}
M(\varepsilon)=\int_0^\infty g(\varepsilon')\,\pi r^2(\varepsilon+\varepsilon')\,d\varepsilon' ,
\end{equation}
and the chance of having none would be $e^{-M}$. A conflict is cured by moving one of its two members out of the way, so each bears half of the exclusion:
\begin{equation}
g(\varepsilon)=g_B\,e^{-M(\varepsilon)/2},
\label{closure}
\end{equation}
with $g_B$ the density of states without interaction. This is the Efros self-consistent equation. It is an approximation: it neglects correlations among the partners, and the factor one half is an argument, not a derivation.

For the bare repulsion, differentiate the logarithm of \eqref{closure}, using $r^2(E)=1/(\kappa E)^2$:
\begin{equation}
\frac{g'(\varepsilon)}{g(\varepsilon)}=\frac{\pi}{\kappa^2}\int_0^\infty\frac{g(\varepsilon')\,d\varepsilon'}{(\varepsilon+\varepsilon')^3}.
\end{equation}
Try $g=a\varepsilon$. The left side is $1/\varepsilon$. With $t=\varepsilon+\varepsilon'$ the integral is $a\int_\varepsilon^\infty(t-\varepsilon)t^{-3}dt=a/(2\varepsilon)$. Hence $a=2\kappa^2/\pi$, and deep in the gap
\begin{equation}
g(\varepsilon)=\frac{2}{\pi}\kappa^2|\varepsilon| .
\label{linear}
\end{equation}

\subsection{Why the gate leaves a floor}

Replace $g$ in $M(0)$ by a constant. What remains is $\int_0^\infty\pi r^2(E)\,dE$. It adds up the areas of the discs in which $U>E$, which is the volume under the surface $U(\mathbf r)$:
\begin{align}
\int_0^\infty\pi r^2(E)\,dE&=\int U\,d^2r
=\frac{2\pi}{\kappa}\int_0^\infty\left[1-\frac{r}{\sqrt{r^2+4d^2}}\right]dr\notag\\
&=\frac{2\pi}{\kappa}\Big[r-\sqrt{r^2+4d^2}\Big]_0^\infty=\frac{4\pi d}{\kappa}.
\label{cap}
\end{align}
This is the inverse capacitance per area between channel and gate. Equation \eqref{closure} also implies $g\le g_B$, so $M(0)\le4\pi g_Bd/\kappa$ and
\begin{equation}
g(0)\ge g_B\,e^{-2\pi g_Bd/\kappa}>0 .
\label{bound}
\end{equation}
For the bare repulsion the same integral diverges at small $E$. A finite $g(0)$ would make $M(0)$ infinite and so contradict itself. Within the closure, then, the gap closes because a charge and its image have a finite total repulsion over the plane.

What counts is the tail. If $U\propto r^{-n}$ at large $r$, the plane integral diverges for $n\le2$ and converges there for $n>2$. For $n<2$, \eqref{pack} gives $g\propto\varepsilon^{2/n-1}$. Solving \eqref{closure} numerically for $n=3/2$ gives a power of 0.333, as this predicts. Weakening the tail a little thus makes the gap shallower without filling it. The gate fills it because its tail has $n=3$.

The bound \eqref{bound} settles one limit: if $g_Bd/\kappa\ll1$, the exponential is close to one and no Coulomb gap forms. In the other limit the bound is far too weak, because $g$ is depleted over a wide range of energies. There I solved \eqref{closure} by Newton iteration on a logarithmic energy grid. The result is
\begin{equation}
g(0)\simeq0.11\,\frac{\kappa}{d},
\end{equation}
the same to this accuracy for $g_Bd/\kappa=10^5$ and $10^7$. The bare density has dropped out: what remains is set by the gate.

\subsection{The floor without the closure}

A lattice simulation does not rely on \eqref{closure}. Take $20\times20$ sites of spacing $a$ with periodic boundaries, site energies drawn uniformly from $\pm1/(\kappa a)$, and a compensating charge of half an electron per site. Electrons are added, removed or moved one at a time until no such step lowers the energy. Over 60 samples, the density of states in units of $\kappa/a$ was as follows, with energies in units of $1/(\kappa a)$.

\begin{center}
\begin{tabular}{lcc}
Gate distance & $|\varepsilon|<0.15$ & $0.15<|\varepsilon|<0.30$\\
none & 0.040 & 0.127\\
$2a$ & 0.103 & 0.220\\
$a$ & 0.178 & 0.298
\end{tabular}
\end{center}

A linear gap would give a ratio of 3 between the two windows. The ungated lattice gives 3.2, and the gate at $a$ gives 1.7. The entries are not converged to the digits shown: with more samples, another order of relaxation and up to $36\times36$ sites, the lowest window moves to about 0.035 without a gate, 0.094--0.100 at $2a$ and 0.17 at $a$, and the ungated ratio to 3.4--3.7. Bringing the gate closer fills the lowest window. With a bare density that is constant at all energies, the closure predicts 0.186 there for the gate at $a$, against 0.178. For the gate at $2a$ it predicts 0.135 against 0.103, and without a gate 0.057 against 0.040. If the bare density is instead cut off at $\pm1/(\kappa a)$, the range of the site energies, the three predictions rise to 0.24, 0.17 and 0.07. The closure can thus be too high by 70\% to a factor of two, and its close agreement at $a$ depends on the bare density chosen. Windows of finite width cannot show the limit $\varepsilon\to0$, but they show the filling directly.

\subsection{The floor is not flat}

From \eqref{closure},
\begin{equation}
\ln\frac{g(\varepsilon)}{g(0)}=\frac{\pi}{2}\int_0^\infty g(\varepsilon')\left[r^2(\varepsilon')-r^2(\varepsilon+\varepsilon')\right]d\varepsilon' .
\end{equation}
At small $\varepsilon$ the integral comes from $\varepsilon'$ comparable with $\varepsilon$. There $g\simeq g(0)$, and \eqref{tail} gives $r^2(E)=(2d^2/\kappa E)^{2/3}$. Since
\begin{equation}
\int_0^\infty\left[t^{-2/3}-(t+\varepsilon)^{-2/3}\right]dt=3\varepsilon^{1/3},
\end{equation}
the leading rise is
\begin{equation}
\ln\frac{g(\varepsilon)}{g(0)}\simeq\frac{3\pi}{2}\,g(0)\left(\frac{2d^2}{\kappa}\right)^{2/3}\varepsilon^{1/3}.
\label{cusp}
\end{equation}
With $g(0)=0.11\,\kappa/d$ this is about $0.8(\kappa d\varepsilon)^{1/3}$. The density stays within 10\% of its floor only for $\varepsilon$ of order $10^{-3}/(\kappa d)$ or less. The dipole tail is too weak to keep a gap open, but it still leaves a sharp cusp, and this will slow the return to Mott's law.

\section{From the density of states to the resistance}

A hop over distance $r$ with energy $\varepsilon$ has a resistance proportional to $e^{2r/\xi+\varepsilon/T}$, where $\xi$ is the localisation length. Let $N(\varepsilon)$ be the number of sites per area within $\pm\varepsilon$. A connected path needs about $b$ such sites in a circle of radius $r$:
\begin{equation}
\pi r^2N(\varepsilon)=b,\qquad S=\frac{2r}{\xi}+\frac{\varepsilon}{T},
\label{hop}
\end{equation}
and $\ln R$ is taken as the minimum of $S$ over $\varepsilon$. Let $q=d\ln N/d\ln\varepsilon$ at the minimum. Since $r\propto N^{-1/2}$, $dr/d\varepsilon=-qr/(2\varepsilon)$, and $dS/d\varepsilon=0$ gives
\begin{equation}
\frac{\varepsilon}{T}=\frac{qr}{\xi},\qquad S=(2+q)\frac r\xi .
\end{equation}
At a minimum, a change of $T$ alters $S$ only through its explicit appearance, so $dS/d\ln T=-\varepsilon/T$. The local power is therefore
\begin{equation}
p\equiv-\frac{d\ln S}{d\ln T}=\frac{\varepsilon/T}{S}=\frac{q}{2+q}.
\label{power}
\end{equation}

\emph{Constant density.} Here $N=2g\varepsilon$, $q=1$ and $p=1/3$. Inserting $\varepsilon=Tr/\xi$ in \eqref{hop} gives $r^3=b\xi/(2\pi gT)$, so
\begin{equation}
S^3=\frac{27b}{2\pi g\xi^2T}.
\end{equation}

\emph{Linear density.} Integrating \eqref{linear} over both signs gives $N=(2/\pi)\kappa^2\varepsilon^2$, so $q=2$ and $p=1/2$. Then \eqref{hop} gives $\varepsilon=\sqrt{b/2}/(\kappa r)$. Setting this equal to $2rT/\xi$,
\begin{equation}
r^2=\frac{\sqrt{b/2}\,\xi}{2\kappa T},\qquad S^2=\frac{16r^2}{\xi^2}=\frac{8\sqrt{b/2}}{\kappa\xi T}.
\label{es}
\end{equation}

I take $b=3.2$. To judge this value, 4000 sites were placed at random with energies drawn from the gated $g$, and the smallest $S$ at which bonds span the sample was found. It agreed with \eqref{hop} within 2\%, in both a cold, nearly constant regime and a warm, nearly linear one. For $g_Bd/\kappa=10^7$, where the regimes are widely separated, the spanning values gave $p=0.498$ when warm and $0.333$ when cold.

The order of events on cooling is now clear. The hop lengthens roughly as $T^{-1/2}$ while it is shorter than $d$. The states restored by the gate enter gradually: for a large bare density they raise $N$ above its linear-gap value by about a fifth when the hop is $d/2$, and by nearly 90\% when it reaches $r^*$. On further cooling $q$ falls from 2 towards 1, and $p$ follows. Putting $r=r^*$ in \eqref{es} estimates the crossover:
\begin{equation}
T_\times\simeq0.26\,\frac{\xi}{\kappa d^2},\qquad S_\times=\frac{4r^*}{\xi}\simeq6.3\,\frac d\xi .
\label{cross}
\end{equation}
This marks the warm side of a broad crossover. For large $g_B$, $p$ is still 0.44 at $T_\times$ and reaches the midpoint $5/12$ only near $0.10\,\xi/(\kappa d^2)$; the two pure laws meet near $0.07\,\xi/(\kappa d^2)$, where the $T^{-1/2}$ law gives $S\simeq12\,d/\xi$. The second relation is already severe. With a gate many localisation lengths away, the crossover lies where the resistance is already too large to measure. The gate does act earlier, but more weakly: with the GaAs inputs of the next section and $d$ raised to $5\xi$, it lowers a resistance of $10^{12}$ ohm by a factor of about 5 in this model, and $p$ from 0.50 to 0.45.

\section{Weighing the parts in a gated GaAs channel}

Consider a GaAs/AlGaAs channel, whose two permittivities are close enough for a single $\kappa$. Rough typical inputs are $\kappa=12.5$, effective mass 0.067 and $d=80$ nm. The localisation length depends strongly on electron density; I take $\xi=40$ nm. For $g_B$ I use the free two-dimensional band value, $2.8\times10^{10}$ meV$^{-1}$cm$^{-2}$, taken as constant on both sides of the Fermi level. At low electron density this is an idealisation: with $3\times10^{10}$ electrons per cm$^2$ the filled band is only about 1.1 meV deep, and cutting the bare density off at that energy on both sides raises the $g(0)$ found below by about a third. It also lowers the gated $S$ at 2 K from 10.7 to 8.5, or the resistance by a factor of about nine. The 8 K row of the table below uses hop energies larger than this depth, so it illustrates the model and not a channel of that density. The energy scale is
\begin{equation}
\frac{1}{\kappa d}\to\frac{1.44\ \text{eV nm}}{12.5\times80\ \text{nm}}=1.44\ \text{meV}\quad(16.7\ \text{K}),
\end{equation}
and $g_Bd/\kappa=2.6$. The closure gives $g(0)=0.13\,\kappa/d=1.4\times10^9$ meV$^{-1}$cm$^{-2}$, about 5\% of the bare value. Halving $g_B$ happens to change it by less than 1\%, but the floor is not independent of $g_B$ to that accuracy: for very large $g_B$ it is $0.11\,\kappa/d$, about 14\% lower.

Minimising \eqref{hop} numerically, with all else held fixed when the gate is removed, gives:

\begin{center}
\begin{tabular}{cccccc}
$T$ (K) & $S$, gate & $p$, gate & hop (nm) & $S$, none & $p$, none\\
8 & 5.9 & 0.43 & 67 & 6.4 & 0.47\\
2 & 10.7 & 0.42 & 123 & 12.4 & 0.49\\
1 & 14.2 & 0.41 & 167 & 17.5 & 0.50\\
0.25 & 24.9 & 0.39 & 302 & 35.0 & 0.51\\
0.05 & 45.9 & 0.37 & 577 & 79.6 & 0.51
\end{tabular}
\end{center}

The hop reaches $r^*=126$ nm at 1.9 K; \eqref{cross} estimates $0.256\times0.5\times16.7\simeq2.1$ K. There the hop energy is 0.753 meV and $T$ is 0.165 meV, so
\begin{equation}
S=\frac{2\times126}{40}+\frac{0.753}{0.165}\simeq6.3+4.6=10.9 .
\end{equation}
With a rough prefactor $h/e^2$, the sheet resistance is about $10^9$ ohm.

With the gate, $p$ never reaches $1/2$. For constant $g_B$ it peaks at 0.43 near 9 K and then declines. At that peak the hop energy exceeds the depth of the filled band; with the cutoff described above, $p$ is 0.43 at both 4 K and 1 K, and 0.39 at 0.05 K. The linear gap has too little room. It can hold only below the energy where \eqref{linear} meets $g_B$, which by $\varepsilon=\sqrt{b/2}/(\kappa r)$ means hops longer than about $0.8\kappa/g_B=25$ nm. That is already shorter than $\xi$, where hopping loses its meaning, while at a hop of 67 nm the gate already lowers $p$ from 0.47 to 0.43. The return is equally incomplete: at 0.05 K, $p$ is still 0.37. The leading cusp \eqref{cusp} alone would give 0.35; the rest comes from the further rise of $g$ beyond that leading term. Without the gate $p$ slightly exceeds $1/2$. By \eqref{power} this means that $N$ in the closure rises locally a little faster than $\varepsilon^2$.

Between 9 K and 1 K the gated $p$ changes by only 0.02, which a fit to data would hardly resolve. The gated and ungated channels differ more: 0.41 against 0.50 at 1 K. At 0.25 K the difference of 10 in $S$ would mean a resistance lower by a factor of order $10^4$ with the gate, because screening restores states at the Fermi level. As computed here, both resistances exceed $10^{15}$ ohm, beyond ordinary measurement. Neither these values nor their ratio is a firm prediction: an attraction left out of \eqref{hop}, which the next section estimates, could lower the gated resistance by a factor of a few and the ungated one by about three orders of magnitude.

\section{What the model leaves out}

One large omission is the attraction between the moved electron and the hole it leaves, the term $-U$ in \eqref{stable}. For the linear gap its ratio to the hop energy is $1/(\kappa r\varepsilon)=\sqrt{2/b}\simeq0.8$ at every temperature. It therefore changes the prefactor in \eqref{es} but not the power. On the floor, $\varepsilon\propto r^{-2}$ while $U\propto r^{-3}$, so the ratio dies away as $1/r$. In the example it is 0.60 at 8 K, 0.47 at 1.9 K and 0.21 at 0.25 K. Subtracting it at 1.9 K with the hop held fixed lowers $S$ by $0.47\times4.6\simeq2$, or the resistance by a factor of about eight.

The same subtraction weakens two results of the last section. Without the gate the attraction is stronger. At 0.25 K the ungated hop is $(1-0.507)\times35.0\times40/2\simeq345$ nm, where $1/(\kappa r)$ is 0.33 meV, about 15 times $T$. So $S$ would fall by about 15 without the gate but only by about 2 with it. Taken at face value this would exceed the difference of 10 between the channels. With the gate, the attraction fades on cooling and so steepens the rise of $S$: between 8 K and 1.9 K the mean power goes from 0.43 to about 0.48. These are rough estimates with the hop held fixed. Choosing the hop anew would enlarge the fall in $S$, but only hops from a filled site below the Fermi level to an empty one above it gain the full attraction, which reduces it. The second effect wins. In the random network used to judge $b$, with $-U$ included on bonds from a filled to an empty site, $S$ at 0.25 K falls by only 6 to 7 without the gate and by about 1 with it, and the gated $S$ at 1.9 K falls by about 1.4, a factor of about four in resistance. The gated channel still conducts better at 0.25 K, by roughly three orders of magnitude instead of four, and the fixed-hop numbers above are overestimates.

Real channels also break the assumption of point sites. At 1.9 K, $\xi$ is 0.32 of the hop length, so the repulsion at short range is softened, and the warm end of the table is the least reliable. Thermal filling of the gap is governed by $T/\varepsilon=0.22$ at the same point and would make the gap shallower still. Smaller corrections come from a layer thickness of about 10 nm, or $0.13\,d$, and from the permittivity step between roughly 12.9 and 12.0, which gives an image of 4\% of the charge. Tunnelling to the gate through 80 nm of a 0.25 eV barrier has an exponent near 106, against 6.3 for the tunnelling part of the hop, and can be neglected.

Within this model, a visible return needs two things together. The product $g_Bd/\kappa$ must be well above one, so that a gap forms before screening acts, and $d/\xi$ must be no more than a few, so that the crossover is reached at a measurable resistance. The first asks for a distant gate and the second for a near one. The example meets both only marginally. Even a much larger $g_B$ would not give it two clean laws: with $g_Bd/\kappa=10^7$ and the same $d/\xi=2$, $p$ still drifts from 0.46 at 8 K to 0.37 at 0.05 K, because the crossover itself is broad.
